# Two 60-Degree Misfit Dislocations Combining into an Edge Dislocation: test program

```python
# Result under test: parallel dislocations b1 = a/2[101], b2 = a/2[01-1] with
# common line sense u = [1-10] are 60-degree dislocations; their sum a/2[110]
# is pure edge, and the total squared Burgers length falls from a^2 to a^2/2.
# Elastic energy per length: E = K ln(R/r0),
#   K = mu/(4 pi) * (screw^2 + edge^2/(1-nu)).
# mu: shear modulus, nu: Poisson ratio, R: outer radius, r0: core radius,
# d: separation of the pair. Lengths in nm, energies in eV.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

# ---------- inputs: rough typical values for a Ge film on Si(001) ----------
a = 0.566
c11_GPa, c12_GPa, c44_GPa = 129.0, 48.0, 67.0
fault_mJ = 60.0
residual_strain = 0.005
film = 100.0
d = 10.0
temperature = 900.0
GPa = 1e9 * 1e-27 / const.e                 # eV/nm^3 per GPa
c11, c12, c44 = c11_GPa * GPa, c12_GPa * GPa, c44_GPa * GPa
fault = fault_mJ * 1e-3 * 1e-18 / const.e   # eV/nm^2
mu = (c11 - c12 + 3 * c44) / 5              # Voigt averages
lam = (c11 + 4 * c12 - 2 * c44) / 5
nu = lam / (2 * (lam + mu))

# ---------- crystal geometry ----------
i1, i2, iu = np.array([1, 0, 1]), np.array([0, 1, -1]), np.array([1, -1, 0])
i3 = i1 + i2
b1, b2, b3 = a / 2 * i1, a / 2 * i2, a / 2 * i3
u = iu / np.sqrt(2)
e1 = np.array([1, 1, 0]) / np.sqrt(2)
e2 = np.array([0, 0, 1.0])
axes = np.array([e1, e2, u])                # rows: local x, y, z
assert np.allclose(np.cross(e1, e2), u)
b = np.linalg.norm(b1)
r0 = b / 4


def angle(v, w):
    c = np.dot(v, w) / np.linalg.norm(v) / np.linalg.norm(w)
    return np.degrees(np.arccos(np.clip(c, -1, 1)))


def plane(v, w):
    n = np.cross(v, w)
    n = n // np.gcd.reduce(n)
    return n if n[np.nonzero(n)[0][0]] > 0 else -n


assert np.array_equal(i3, [1, 1, 0])
assert np.isclose(angle(b1, u), 60) and np.isclose(angle(b2, u), 120)
assert np.isclose(angle(b3, u), 90)
before, after = b1 @ b1 + b2 @ b2, b3 @ b3
assert np.isclose(after / before, 0.5)
assert np.isclose(b1 @ b2, -a**2 / 4)
planes = [plane(v, iu) for v in (i1, i2, i3)]
assert [list(p) for p in planes] == [[1, 1, -1], [1, 1, 1], [0, 0, 1]]

# Search every <110> line for those at 60 degrees to both Burgers vectors.
common = []
for v in itertools.product((-1, 0, 1), repeat=3):
    if np.dot(v, v) == 2 and v > (0, 0, 0):
        if abs(np.dot(v, i1)) == 1 and abs(np.dot(v, i2)) == 1:
            common.append((v, angle(v, i3)))
assert [c[0] for c in common] == [(1, -1, 0), (1, 1, 0)]
assert np.isclose(common[0][1], 90) and np.isclose(common[1][1], 0, atol=1e-5)
L1, L2, L3 = axes @ b1, axes @ b2, axes @ b3
assert np.isclose(L1[0], L2[0]) and np.isclose(L1[0] + L2[0], b)
assert np.isclose(L1[1] + L2[1], 0) and np.isclose(L1[2] + L2[2], 0)


def K(v):
    screw = v @ u
    return mu / (4 * np.pi) * (screw**2 + (v @ v - screw**2) / (1 - nu))


# ---------- displacement field and numerical stress ----------
def displacement(x, y, v):
    bx, by, bz = axes @ v
    edge, phi = np.hypot(bx, by), np.arctan2(by, bx)
    c, s = np.cos(phi), np.sin(phi)
    xr, yr = c * x + s * y, -s * x + c * y
    r, t = np.hypot(xr, yr), np.arctan2(yr, xr)
    k = edge * (1 - 2 * nu) / (4 * np.pi * (1 - nu))
    q = edge / (2 * np.pi)
    ur = -k * np.sin(t) * np.log(r) + q * (np.sin(t) + t * np.cos(t))
    ut = k * np.cos(t) * (1 - np.log(r)) - q * t * np.sin(t)
    ux = ur * np.cos(t) - ut * np.sin(t)
    uy = ur * np.sin(t) + ut * np.cos(t)
    return np.array([c * ux - s * uy, s * ux + c * uy, bz * t / (2 * np.pi)])


def strain_stress(x, y, v):
    h = 1e-4 * np.hypot(x, y)
    g = np.zeros((3, 3) + np.shape(x))
    g[:, 0] = (displacement(x + h, y, v) - displacement(x - h, y, v)) / (2 * h)
    g[:, 1] = (displacement(x, y + h, v) - displacement(x, y - h, v)) / (2 * h)
    strain = (g + np.swapaxes(g, 0, 1)) / 2
    stress = 2 * mu * strain
    trace = strain[0, 0] + strain[1, 1] + strain[2, 2]
    for i in range(3):
        stress[i, i] += lam * trace
    return strain, stress


def annulus_energy(v, inner, outer, n=64):
    theta = 2 * np.pi * (np.arange(n) + 0.4) / n
    nodes, weights = np.polynomial.legendre.leggauss(6)
    half = np.log(outer / inner) / 2
    total = 0.0
    for node, weight in zip(nodes, weights):
        r = inner * np.exp(half * (node + 1))
        e, s = strain_stress(r * np.cos(theta), r * np.sin(theta), v)
        density = 0.5 * np.sum(e * s, axis=(0, 1))
        total += weight * half * r**2 * density.mean() * 2 * np.pi
    return total


for v in (b1, b2, b3):
    assert np.isclose(annulus_energy(v, r0, film), K(v) * np.log(film / r0),
                      rtol=1e-5)
    # Burgers jump across the cut, and mechanical equilibrium.
    lv = axes @ v
    cut = np.arctan2(lv[1], lv[0]) + np.pi
    lo, hi = cut - 1e-9, cut + 1e-9
    jump = (displacement(np.cos(lo), np.sin(lo), v)
            - displacement(np.cos(hi), np.sin(hi), v))
    assert np.allclose(jump, lv, atol=1e-7)
    x, y, h = 0.8, 0.5, 1e-3
    div = ((strain_stress(x + h, y, v)[1][:, 0]
            - strain_stress(x - h, y, v)[1][:, 0])
           + (strain_stress(x, y + h, v)[1][:, 1]
              - strain_stress(x, y - h, v)[1][:, 1])) / (2 * h)
    assert np.max(np.abs(div)) < 1e-4 * mu * b

# Polar stresses of the pure edge dislocation.
t, r = 0.7, 1.3
s = strain_stress(r * np.cos(t), r * np.sin(t), b3)[1]
er = np.array([np.cos(t), np.sin(t), 0])
et = np.array([-np.sin(t), np.cos(t), 0])
D = mu * b / (2 * np.pi * (1 - nu))
assert np.allclose([er @ s @ er, et @ s @ et, er @ s @ et],
                   [-D * np.sin(t) / r, -D * np.sin(t) / r, D * np.cos(t) / r],
                   rtol=1e-5)


# ---------- force between parallel dislocations ----------
def radial_force(v, w, r, alpha):
    er = np.array([np.cos(alpha), np.sin(alpha), 0])
    stress = strain_stress(r * er[0], r * er[1], v)[1]
    return np.cross(stress @ (axes @ w), [0, 0, 1]) @ er


p1, q1 = a / 6 * np.array([2, -1, 1]), a / 6 * np.array([1, 1, 2])
p2, q2 = a / 6 * np.array([-1, 2, -1]), a / 6 * np.array([1, 1, -2])
assert np.allclose(p1 + q1, b1) and np.allclose(p2 + q2, b2)
assert np.allclose([p1 @ planes[0], q1 @ planes[0],
                    p2 @ planes[1], q2 @ planes[1]], 0)
for v, w in ((b1, b2), (p1, q1), (p2, q2)):
    for r in (1.0, 7.0):
        for alpha in np.radians([20, 100, 200, 310]):
            assert np.isclose(radial_force(v, w, r, alpha),
                              (K(v + w) - K(v) - K(w)) / r, rtol=1e-5)
drop = K(b1) + K(b2) - K(b3)
assert np.isclose(-radial_force(b1, b2, 1.0, 0.3),
                  mu * a**2 * (2 - nu) / (16 * np.pi * (1 - nu)), rtol=1e-5)
energy_pair = annulus_energy(b1, r0, film) + annulus_energy(b2, r0, film)
energy_edge = annulus_energy(b3, r0, film)
ratio = energy_edge / energy_pair
assert np.isclose(ratio, 2 / (4 - nu), rtol=1e-5)
release = drop * np.log(d / r0)
work = quad(lambda r: -radial_force(b1, b2, r, 0.3), r0, d)[0]
assert np.isclose(work, release, rtol=1e-5)


# ---------- anisotropic energy factor by an angular integral ----------
def energy_matrix(k11, k12, k44, n=360):
    I = np.eye(3)
    C = (k12 * np.einsum('ij,kl->ijkl', I, I)
         + k44 * (np.einsum('ik,jl->ijkl', I, I)
                  + np.einsum('il,jk->ijkl', I, I)))
    for i in range(3):
        C[i, i, i, i] += k11 - k12 - 2 * k44
    total = np.zeros((3, 3))
    for w in 2 * np.pi * np.arange(n) / n:
        m = np.cos(w) * e1 + np.sin(w) * e2
        k = -np.sin(w) * e1 + np.cos(w) * e2
        mm = np.einsum('i,ijkl,l->jk', m, C, m)
        mk = np.einsum('i,ijkl,l->jk', m, C, k)
        kk = np.einsum('i,ijkl,l->jk', k, C, k)
        total += mm - mk @ np.linalg.solve(kk, mk.T)
    return total / n / (4 * np.pi)


iso = energy_matrix(lam + 2 * mu, lam, mu)
for v in (b1, b2, b3):
    assert np.isclose(v @ iso @ v, K(v), rtol=1e-8)
B = energy_matrix(c11, c12, c44)
A1, A2, A3 = (v @ B @ v for v in (b1, b2, b3))
release_aniso = (A1 + A2 - A3) * np.log(d / r0)
assert release_aniso > 0

# ---------- splitting of the 60-degree dislocations into partials ----------
X = K(b1) - K(p1) - K(q1)
assert np.isclose(X, K(b2) - K(p2) - K(q2)) and X > 0
best = minimize_scalar(lambda w: -X * np.log(w / r0) + fault * w,
                       bounds=(r0, 100), method='bounded',
                       options={'xatol': 1e-8})
width, gain = best.x, -best.fun
assert np.isclose(width, X / fault, rtol=1e-4)
assert np.isclose(gain, X * (np.log(X / fault / r0) - 1), rtol=1e-6)

# ---------- misfit stress, free surface, temperature ----------
misfit_stress = 2 * mu * (1 + nu) / (1 - nu) * residual_strain
# Biaxial stress from Hooke's law with a stress-free surface normal.
ezz = -2 * lam * residual_strain / (lam + 2 * mu)
hooke = lam * (2 * residual_strain + ezz) + 2 * mu * residual_strain
assert np.isclose(misfit_stress, hooke)
path = np.cross(planes[1], u)
path = d * path / np.linalg.norm(path)
height = abs(path @ e2)
sigma = misfit_stress * np.diag([1, 1, 0])
misfit_work = abs(np.cross(sigma @ b2, u) @ path)
assert np.isclose(misfit_work, misfit_stress * L2[0] * height)
surface = K(b2) * np.log(film / (film - height))
screw = b * u                               # test of the image logarithm
image = quad(lambda z: -radial_force(-screw, screw, 2 * z, 0.3),
             film - height, film)[0]
assert np.isclose(image, K(screw) * np.log(film / (film - height)), rtol=1e-5)
kT = const.k * temperature / const.e
repeat = a / np.sqrt(2)


# ---------- output ----------
def show(label, value, unit='', digits=3):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


print('sum of Burgers vectors, in a/2:', i3.tolist())
for v, ang in common:
    print('60-deg line', list(v), f'product angle: {abs(ang):.0f} deg')
show('angle b1 to line', angle(b1, u), 'deg', 0)
show('angle b2 to line', angle(b2, u), 'deg', 0)
show('angle b3 to line', angle(b3, u), 'deg', 0)
print('glide planes b1, b2, b3:', [p.tolist() for p in planes])
show('{111} plane to interface', angle(planes[1], e2), 'deg', 1)
show('lattice constant', a, 'nm')
show('Burgers length', b, 'nm', 4)
show('total b^2 before', before, 'nm^2', 4)
show('total b^2 after', after, 'nm^2', 4)
show('ratio after/before', after / before)
show('b^2 with one sense reversed, over a^2', (b1 - b2) @ (b1 - b2) / a**2)
for name, v in (('b1', L1), ('b2', L2), ('b3', L3)):
    print(f'{name} along [110],[001],[1-10]:',
          ' '.join(f'{z + 0.0:.4f}' for z in np.round(v, 10)), 'nm')
print(f'c11, c12, c44: {c11_GPa:.0f}, {c12_GPa:.0f}, {c44_GPa:.0f} GPa')
show('shear modulus', mu / GPa, 'GPa', 1)
show('Poisson ratio', nu)
show('core radius b/4', r0, 'nm', 4)
show('film thickness = outer radius', film, 'nm', 0)
show('K of each 60-deg dislocation', K(b1), 'eV/nm')
show('K of edge dislocation', K(b3), 'eV/nm')
show('energy of two isolated 60-deg', energy_pair, 'eV/nm', 2)
show('energy of one isolated edge', energy_edge, 'eV/nm', 2)
show('energy ratio', ratio, '', 4)
show('pair separation', d, 'nm', 0)
show('K1+K2-K3', drop, 'eV/nm')
show('attraction at this separation', drop / d, 'eV/nm^2')
show('energy released', release, 'eV/nm', 2)
show('energy released, converted', release / 10, 'eV/angstrom')
show('release, anisotropic', release_aniso, 'eV/nm', 2)
show('anisotropic K3/(K1+K2)', A3 / (A1 + A2), '', 4)
show('release, core radius b', drop * np.log(d / b), 'eV/nm', 2)
show('stacking-fault energy', fault_mJ, 'mJ/m^2', 0)
show('splitting coefficient X', X, 'eV/nm')
show('partial spacing', width, 'nm', 2)
show('splitting gain, both 60-deg', 2 * gain, 'eV/nm', 2)
show('release less splitting gain', release - 2 * gain, 'eV/nm', 2)
show('residual misfit strain', 100 * residual_strain, '%', 2)
show('residual misfit stress', misfit_stress / GPa, 'GPa', 3)
show('height descended on {111}', height, 'nm', 2)
show('misfit-stress work', misfit_work, 'eV/nm', 2)
show('free-surface cost', surface, 'eV/nm', 2)
show('growth temperature', temperature, 'K', 0)
show('thermal energy kT', kT, 'eV', 4)
show('line repeat length', repeat, 'nm', 4)
show('release per line repeat', release * repeat, 'eV', 2)
print('verified')
```

Printed output:

```
sum of Burgers vectors, in a/2: [1, 1, 0]
60-deg line [1, -1, 0] product angle: 90 deg
60-deg line [1, 1, 0] product angle: 0 deg
angle b1 to line: 60 deg
angle b2 to line: 120 deg
angle b3 to line: 90 deg
glide planes b1, b2, b3: [[1, 1, -1], [1, 1, 1], [0, 0, 1]]
{111} plane to interface: 54.7 deg
lattice constant: 0.566 nm
Burgers length: 0.4002 nm
total b^2 before: 0.3204 nm^2
total b^2 after: 0.1602 nm^2
ratio after/before: 0.500
b^2 with one sense reversed, over a^2: 1.500
b1 along [110],[001],[1-10]: 0.2001 0.2830 0.2001 nm
b2 along [110],[001],[1-10]: 0.2001 -0.2830 -0.2001 nm
b3 along [110],[001],[1-10]: 0.4002 0.0000 0.0000 nm
c11, c12, c44: 129, 48, 67 GPa
shear modulus: 56.4 GPa
Poisson ratio: 0.199
core radius b/4: 0.1001 nm
film thickness = outer radius: 100 nm
K of each 60-deg dislocation: 5.325 eV/nm
K of edge dislocation: 5.604 eV/nm
energy of two isolated 60-deg: 73.56 eV/nm
energy of one isolated edge: 38.71 eV/nm
energy ratio: 0.5262
pair separation: 10 nm
K1+K2-K3: 5.046 eV/nm
attraction at this separation: 0.505 eV/nm^2
energy released: 23.23 eV/nm
energy released, converted: 2.323 eV/angstrom
release, anisotropic: 20.60 eV/nm
anisotropic K3/(K1+K2): 0.5665
release, core radius b: 16.24 eV/nm
stacking-fault energy: 60 mJ/m^2
splitting coefficient X: 1.868 eV/nm
partial spacing: 4.99 nm
splitting gain, both 60-deg: 10.87 eV/nm
release less splitting gain: 12.36 eV/nm
residual misfit strain: 0.50 %
residual misfit stress: 0.845 GPa
height descended on {111}: 8.16 nm
misfit-stress work: 8.62 eV/nm
free-surface cost: 0.45 eV/nm
growth temperature: 900 K
thermal energy kT: 0.0776 eV
line repeat length: 0.4002 nm
release per line repeat: 9.30 eV
verified
```
